# Valley-orbit splitting of the donor 1s manifold in 4H-SiC: verification in Python

```python
# Result under test: three M valleys coupled by a donor of threefold symmetry
# give a singlet at D + 2*Delta and a doublet at D - Delta.
# D     : energy of one isolated valley state (diagonal matrix element)
# Delta : matrix element of the Hamiltonian between two valley states
# Part A finds the site symmetry of the real 4H stacking by enumeration.
# Part B diagonalizes a 2D triangular-lattice donor model with M minima.
# Model energies are in meV, lengths in lattice constants a.
import itertools
import numpy as np
from scipy.linalg import eigh

# ---------- Part A: site symmetry in 4H-SiC ----------
# In-plane coordinates in thirds, height in sixteenths of the cell.
letters = {"A": (0, 0), "B": (1, 2), "C": (2, 1)}
atoms = []
for layer, letter in enumerate("ABCB"):
    x, y = letters[letter]
    atoms.append(("Si", x, y, 4 * layer))
    atoms.append(("C", x, y, 4 * layer + 3))
crystal = set(atoms)
six = np.array([[1, -1], [1, 0]])
swap = np.array([[0, 1], [1, 0]])
planar_ops = []
power = np.eye(2, dtype=int)
for _ in range(6):
    planar_ops += [power, power @ swap]
    power = six @ power
m_points = [np.array(v) for v in ((1, 0), (0, 1), (1, -1))]  # twice k


def site_operations(centre):
    kept = []
    for op, zsign in itertools.product(planar_ops, (1, -1)):
        image = set()
        for kind, x, y, z in atoms:
            u = op @ np.array([x - centre[1], y - centre[2]])
            image.add((kind, int(u[0] + centre[1]) % 3,
                       int(u[1] + centre[2]) % 3,
                       (zsign * (z - centre[3]) + centre[3]) % 16))
        if image == crystal:
            kept.append((op, zsign))
    return kept


for atom in atoms:
    ops = site_operations(atom)
    assert len(ops) == 6 and all(z == 1 for _, z in ops)
    chars = {"E": [], "C3": [], "mirror": []}
    for op, _ in ops:
        inverse = np.rint(np.linalg.inv(op)).astype(int)
        fixed = 0
        for m in m_points:
            image_m = m @ inverse
            if np.all((image_m - m) % 2 == 0):
                fixed += 1
                assert np.array_equal(image_m, m)  # mirror contains Gamma-M
        if np.array_equal(op, np.eye(2)):
            name = "E"
        else:
            name = "C3" if round(np.linalg.det(op)) == 1 else "mirror"
        chars[name].append(fixed)
    assert chars == {"E": [3], "C3": [0, 0], "mirror": [1, 1, 1]}


def multiplicities(parity):
    e, c, s = sum(chars["E"]), sum(chars["C3"]), sum(chars["mirror"])
    s *= parity
    return (e + c + s) // 6, (e + c - s) // 6, (2 * e - c) // 6


assert multiplicities(1) == (1, 0, 1)
assert multiplicities(-1) == (0, 1, 1)

# ---------- Part B: donor on a lattice with three M minima ----------
hop1, hop2 = 400.0, 200.0       # first and second neighbour hopping
coulomb, soft = 200.0, 1.0      # strength (meV a) and softening length (a)
central = -100.0                # central-cell energy
tetra = -30.0                   # term lowering the site symmetry to C3v
size = 30


def band(k1, k2):
    first = np.cos(k1) + np.cos(k2) + np.cos(k2 - k1)
    second = np.cos(k1 + k2) + np.cos(2*k2 - k1) + np.cos(2*k1 - k2)
    return 2 * hop1 * first + 2 * hop2 * second


band_min = band(np.pi, 0.0)


def lattice(n):
    sites = np.array(list(itertools.product(range(n), repeat=2)))
    waves = np.exp(2j * np.pi * (sites @ sites.T) / n) / n
    k = 2 * np.pi * sites / n
    energies = band(k[:, 0], k[:, 1])
    kinetic = ((waves * energies) @ waves.conj().T).real
    return sites, waves, energies, kinetic


def distance(sites, n, centre):
    best = np.full(len(sites), np.inf)
    for shift in itertools.product(range(-2, 3), repeat=2):
        d = sites - np.array(centre) + n * np.array(shift)
        r2 = d[:, 0]**2 + d[:, 0] * d[:, 1] + d[:, 1]**2
        best = np.minimum(best, r2)
    return np.sqrt(np.maximum(best, 0.0))


def index(site, n):
    return (site[0] % n) * n + site[1] % n


def site_donor(n, sites):
    pot = -coulomb / np.sqrt(distance(sites, n, (0, 0))**2 + soft**2)
    pot[0] += central
    for s in ((1, 1), (-2, 1), (1, -2)):
        pot[index(s, n)] += tetra
    return pot


def lowest(h, count=4):
    values, vectors = eigh(h, subset_by_index=[0, count - 1])
    return values - band_min, vectors


def sort_levels(e):
    if abs(e[1] - e[0]) < abs(e[2] - e[1]):
        return e[2], (e[0] + e[1]) / 2, abs(e[1] - e[0])
    return e[0], (e[1] + e[2]) / 2, abs(e[2] - e[1])


sites, waves, energies, kinetic = lattice(size)
minima = np.where(energies < energies.min() + 1e-6)[0]
half = size // 2
assert {tuple(sites[i]) for i in minima} == {
    (half, 0), (0, half), (half, half)}

# Brillouin-zone regions nearest to each M; ties form a high-energy remainder.
dist = np.full((3, size**2), 10**9)
for v, m in enumerate(((half, 0), (0, half), (half, half))):
    for shift in itertools.product(range(-2, 3), repeat=2):
        d = sites - np.array(m) + size * np.array(shift)
        dist[v] = np.minimum(dist[v],
                             d[:, 0]**2 - d[:, 0]*d[:, 1] + d[:, 1]**2)
nearest = dist == dist.min(axis=0)
unique = nearest.sum(axis=0) == 1
projectors = []
for v in range(3):
    w = waves[:, nearest[v] & unique]
    projectors.append((w @ w.conj().T).real)
remainder = np.eye(size**2) - sum(projectors)
remainder_floor = energies[~unique].min() - band_min


def rotation_targets(offset):
    return np.array([index((-a - b + offset, a), size) for a, b in sites])


def rotate(vector, targets):
    out = np.empty_like(vector)
    out[targets] = vector
    return out


def valley_basis(h, targets):
    p = projectors[0]
    one = eigh(p @ h @ p, subset_by_index=[0, 0])[1][:, 0]
    two = rotate(one, targets)
    basis = np.column_stack([one, two, rotate(two, targets)])
    weights = np.array([[b @ q @ b for q in projectors] for b in basis.T])
    assert np.allclose(np.sort(weights, axis=1), [0, 0, 1], atol=1e-8)
    assert np.allclose(weights.sum(axis=0), 1, atol=1e-8)
    return basis


turn = rotation_targets(0)
potential = site_donor(size, sites)
ham = kinetic + np.diag(potential)
basis = valley_basis(ham, turn)
small = basis.T @ ham @ basis
diag, delta = small[0, 0] - band_min, small[0, 1]
assert np.allclose(np.diag(small), small[0, 0], atol=1e-7)
assert np.allclose(small[np.triu_indices(3, 1)], delta, atol=1e-7)
full, vectors = lowest(ham)
singlet, doublet, gap = sort_levels(full)
assert gap < 1e-6 and delta < 0 and singlet < doublet < full[3] - 1
assert singlet <= diag + 2 * delta + 1e-7
assert doublet <= diag - delta + 1e-7
rot = np.column_stack([rotate(v, turn) for v in vectors.T[:3]])
char_single = vectors[:, 0] @ rot[:, 0]
char_double = np.trace(vectors[:, 1:3].T @ rot[:, 1:3])
assert abs(char_single - 1) < 1e-7 and abs(char_double + 1) < 1e-7

# The central-cell term alone couples all three valleys equally.
contact = central * np.outer(basis[0], basis[0])
contact_shifts = np.linalg.eigvalsh(contact)
assert np.allclose(contact, contact[0, 0], atol=1e-8)
assert np.allclose(contact_shifts, [3 * contact[0, 0], 0, 0], atol=1e-7)

# Scale only the coupling between regions: first-order errors are quadratic.
blocks = sum(p @ ham @ p for p in projectors + [remainder])
errors = []
for scale in (0.10, 0.05):
    e, _ = lowest(blocks + scale * (ham - blocks))
    s, d, g = sort_levels(e)
    assert g < 1e-6
    errors.append((s - diag - 2*scale*delta, d - diag + scale*delta))
ratios = np.array(errors[0]) / np.array(errors[1])
assert np.all((ratios > 3.0) & (ratios < 5.0))

# Donor at a triangle centre: same pattern, opposite order.
pot_c = -coulomb / np.sqrt(distance(sites, size, (1/3, 1/3))**2 + soft**2)
for s in ((0, 0), (1, 0), (0, 1)):
    pot_c[index(s, size)] += central / 3
ham_c = kinetic + np.diag(pot_c)
basis_c = valley_basis(ham_c, rotation_targets(1))
small_c = basis_c.T @ ham_c @ basis_c
diag_c, delta_c = small_c[0, 0] - band_min, small_c[0, 1]
assert np.allclose(small_c[np.triu_indices(3, 1)], delta_c, atol=1e-7)
full_c, _ = lowest(ham_c)
singlet_c, doublet_c, gap_c = sort_levels(full_c)
assert gap_c < 1e-6 and delta_c > 0 and doublet_c < singlet_c

# Remove all mirrors but keep threefold symmetry and time reversal.
trio = [index(s, size) for s in ((1, 0), (-1, 1), (0, -1))]
ham_chiral = ham.copy()
for i in trio:
    ham_chiral[i, i] -= 60.0
gap_chiral = sort_levels(lowest(ham_chiral)[0])[2]
assert gap_chiral < 1e-6

# A circulating current breaks time reversal and the mirrors, but not C3.
current = 30.0
ham_loop = ham.astype(complex)
for i, j in zip(trio, trio[1:] + trio[:1]):
    ham_loop[j, i] += 1j * current
    ham_loop[i, j] -= 1j * current
full_loop, _ = lowest(ham_loop)
small_loop = basis.T @ ham_loop @ basis
delta_loop = small_loop[0, 1]
formula_loop = np.sort([small_loop[0, 0].real + 2 * np.real(
    delta_loop * np.exp(2j * np.pi * m / 3)) for m in range(3)])
assert np.allclose(formula_loop, np.linalg.eigvalsh(small_loop), atol=1e-7)
assert np.min(np.diff(full_loop[:3])) > 0.5

# Shift one valley: the doublet opens by about two thirds of the shift.
valley_shift = 0.5
full_strain, _ = lowest(ham + valley_shift * projectors[0])
strain_gap = full_strain[2] - full_strain[1]
assert abs(strain_gap / (2 * valley_shift / 3) - 1) < 0.10

# A larger lattice checks the finite-size error.
large = 36
sites_l, _, _, kinetic_l = lattice(large)
full_l, _ = lowest(kinetic_l + np.diag(site_donor(large, sites_l)))
size_change = np.max(np.abs(full_l[:3] - full[:3]))
assert size_change < 0.5

# Band curvature at M along Gamma-M and perpendicular to it.
step = 1e-3
curvatures = []
for u in ((np.sqrt(3)/2, np.sqrt(3)/2), (0.5, -0.5)):
    plus = band(np.pi + step*u[0], np.pi + step*u[1])
    minus = band(np.pi - step*u[0], np.pi - step*u[1])
    curvatures.append((plus + minus - 2*band(np.pi, np.pi)) / step**2)
assert min(curvatures) > 0 and abs(curvatures[0]-curvatures[1]) > 1
radius = np.sqrt(basis[:, 0]**2 @ distance(sites, size, (0, 0))**2)

print("4H-SiC: atoms per cell, operations per site:", len(atoms), len(ops))
print("Characters E, C3, mirror:", chars["E"][0], chars["C3"][0],
      chars["mirror"][0])
print("A1, A2, E counts, even Bloch function:", multiplicities(1))
print("A1, A2, E counts, odd Bloch function:", multiplicities(-1))
print("MODEL: energies in meV from the band minimum, lengths in a")
print(f"Hoppings, first and second: {hop1:.0f}, {hop2:.0f} meV")
print(f"Coulomb strength: {coulomb:.0f} meV a; softening: {soft:.0f} a")
print(f"Central-cell, C3v terms: {central:.0f}, {tetra:.0f} meV")
print(f"Lattice: {size} x {size} sites; number of minima: {len(minima)}")
print(f"Curvature along Gamma-M: {curvatures[0]:.1f} meV a^2")
print(f"Curvature perpendicular: {curvatures[1]:.1f} meV a^2")
print(f"Lowest band energy on region borders: {remainder_floor:.1f} meV")
print(f"Valley-state rms radius: {radius:.3f} a")
print(f"D: {diag:.4f} meV")
print(f"Delta: {delta:.4f} meV")
print(f"Three-state singlet D+2Delta: {diag + 2*delta:.4f} meV")
print(f"Three-state doublet D-Delta: {diag - delta:.4f} meV")
print(f"Three-state splitting -3Delta: {-3*delta:.4f} meV")
print(f"Full singlet: {singlet:.4f} meV")
print(f"Full doublet: {doublet:.4f} meV")
print(f"Full splitting: {doublet - singlet:.4f} meV")
print(f"Next full level: {full[3]:.4f} meV")
print(f"Full doublet mismatch: {gap:.1e} meV")
print(f"C3 characters, singlet and doublet: {char_single:.4f}, "
      f"{char_double:.4f}")
print(f"Central-cell element -w: {contact[0, 0]:.4f} meV")
print(f"Central-cell singlet shift -3w: {contact_shifts[0]:.4f} meV")
for scale, error in zip((0.10, 0.05), errors):
    print(f"Coupling scale {scale:.2f}, singlet and doublet errors: "
          f"{error[0]:.5f}, {error[1]:.5f} meV")
print(f"Error ratios, singlet and doublet: {ratios[0]:.3f}, {ratios[1]:.3f}")
print(f"Triangle centre D, Delta: {diag_c:.4f}, {delta_c:.4f} meV")
print(f"Triangle centre three-state singlet: {diag_c+2*delta_c:.4f} meV")
print(f"Triangle centre three-state doublet: {diag_c-delta_c:.4f} meV")
print(f"Triangle centre full singlet: {singlet_c:.4f} meV")
print(f"Triangle centre full doublet: {doublet_c:.4f} meV")
print(f"No mirrors, doublet mismatch: {gap_chiral:.1e} meV")
print(f"Current hopping amplitude: {current:.0f} meV")
print(f"Current Delta, real and imaginary: {delta_loop.real:.4f}, "
      f"{delta_loop.imag:.4f} meV")
print("Current three-state levels:",
      ", ".join(f"{e - band_min:.4f}" for e in formula_loop), "meV")
print("Current full levels:",
      ", ".join(f"{e:.4f}" for e in full_loop[:3]), "meV")
print(f"One-valley shift: {valley_shift:.2f} meV")
print(f"Doublet opening, full: {strain_gap:.4f} meV")
print(f"Doublet opening, 2/3 rule: {2*valley_shift/3:.4f} meV")
print(f"Largest level change, {large} x {large} lattice: "
      f"{size_change:.5f} meV")
print("PASS")
```

Printed output:

```
4H-SiC: atoms per cell, operations per site: 8 6
Characters E, C3, mirror: 3 0 1
A1, A2, E counts, even Bloch function: (1, 0, 1)
A1, A2, E counts, odd Bloch function: (0, 1, 1)
MODEL: energies in meV from the band minimum, lengths in a
Hoppings, first and second: 400, 200 meV
Coulomb strength: 200 meV a; softening: 1 a
Central-cell, C3v terms: -100, -30 meV
Lattice: 30 x 30 sites; number of minima: 3
Curvature along Gamma-M: 600.0 meV a^2
Curvature perpendicular: 1400.0 meV a^2
Lowest band energy on region borders: 737.5 meV
Valley-state rms radius: 4.721 a
D: -46.4196 meV
Delta: -2.8175 meV
Three-state singlet D+2Delta: -52.0545 meV
Three-state doublet D-Delta: -43.6021 meV
Three-state splitting -3Delta: 8.4524 meV
Full singlet: -53.8521 meV
Full doublet: -43.9427 meV
Full splitting: 9.9094 meV
Next full level: -11.5460 meV
Full doublet mismatch: 9.1e-13 meV
C3 characters, singlet and doublet: 1.0000, -1.0000
Central-cell element -w: -2.5376 meV
Central-cell singlet shift -3w: -7.6127 meV
Coupling scale 0.10, singlet and doublet errors: -0.01473, -0.00366 meV
Coupling scale 0.05, singlet and doublet errors: -0.00364, -0.00092 meV
Error ratios, singlet and doublet: 4.042, 3.983
Triangle centre D, Delta: -44.8584, 1.0386 meV
Triangle centre three-state singlet: -42.7813 meV
Triangle centre three-state doublet: -45.8970 meV
Triangle centre full singlet: -42.9818 meV
Triangle centre full doublet: -46.1098 meV
No mirrors, doublet mismatch: 1.4e-12 meV
Current hopping amplitude: 30 meV
Current Delta, real and imaginary: -2.8175, -2.5633 meV
Current three-state levels: -52.0545, -48.0419, -39.1623 meV
Current full levels: -53.8521, -48.3494, -40.5593 meV
One-valley shift: 0.50 meV
Doublet opening, full: 0.3385 meV
Doublet opening, 2/3 rule: 0.3333 meV
Largest level change, 36 x 36 lattice: 0.27105 meV
PASS
```
